# Tortuous percolation paths and the low-density breakdown hazard of thin insulators: a program that tests the result

```python
"""Low-density breakdown of an n-layer cubic defect lattice.

Result under test: if each cell is defective with probability p, and a path
takes one defect per layer with nine allowed successors per step, then
    H = -ln(1 - F) = N 9**(n-1) p**n [1 + O(p)],
while straight columns give N p**n.  F: failure probability, H: cumulative
hazard, N: cells per layer, n: layers.  Sideways boundaries are periodic.
mean_paths = N 9**(n-1) p**n is the expected number of complete paths.
"""
from itertools import combinations, permutations, product
import math
import numpy as np
from scipy import constants
from scipy.linalg import expm

# ---------- exact failure probability on a small periodic lattice ----------
SIDE = 4
CELLS = SIDE * SIDE
shadow = np.zeros(1 << CELLS, dtype=np.int64)   # successors of a set of cells
count = np.zeros(1 << CELLS, dtype=np.int64)    # number of cells in the set
for cell in range(CELLS):
    x, y = divmod(cell, SIDE)
    successors = 0
    for dx, dy in product((-1, 0, 1), repeat=2):
        successors |= 1 << (((x + dx) % SIDE) * SIDE + (y + dy) % SIDE)
    low, high = 1 << cell, 1 << (cell + 1)
    shadow[low:high] = shadow[:low] | successors
    count[low:high] = count[:low] + 1


def exact_hazard(n, p):
    """Propagate the distribution of the set of cells reached in each layer."""
    powers = np.arange(CELLS + 1)
    good = ((1 - p) ** powers)[count]
    odds = ((p / (1 - p)) ** powers)[count]
    prob = odds * (1 - p) ** CELLS
    for _ in range(n - 1):
        prob[0] = 0.0
        weight = np.bincount(shadow, weights=prob, minlength=1 << CELLS) * good
        for cell in range(CELLS):               # sum over all supersets
            view = weight.reshape(-1, 2, 1 << cell)
            view[:, 0] += view[:, 1]
        prob = weight * odds
    return -math.log1p(-prob[1:].sum())


def box_sum(field):
    for axis in (0, 1):
        field = field + np.roll(field, 1, axis) + np.roll(field, -1, axis)
    return field


def overlap_ratio(n, p, side):
    """Delta/mean_paths: sum over ordered pairs of distinct overlapping paths,
    followed through the sideways displacement between the two paths."""
    apart = np.ones((side, side))
    met = np.zeros((side, side))
    met[0, 0], apart[0, 0] = 1 / p, 0.0
    for _ in range(n - 1):
        met, apart = box_sum(box_sum(met)), box_sum(box_sum(apart))
        met[0, 0] = (met[0, 0] + apart[0, 0]) / p
        apart[0, 0] = 0.0
    return met.sum() * p ** n / 9 ** (n - 1) - 1


def first_correction(n):
    return 8 + 140 * (n - 2) / 81


def slope_of_hazard(n, p):
    step = 0.01
    return (math.log(exact_hazard(n, p * math.exp(step)))
            - math.log(exact_hazard(n, p * math.exp(-step)))) / (2 * step)


p_small = 1e-4
for n in (2, 3, 4, 5):
    paths = CELLS * 9 ** (n - 1)
    hazard = exact_hazard(n, p_small)
    mean_paths = paths * p_small ** n
    assert abs(hazard / mean_paths - 1) < 0.003
    c_torus = overlap_ratio(n, p_small, SIDE) / (2 * p_small)
    assert abs((1 - hazard / mean_paths) / p_small / c_torus - 1) < 0.02
    slope_loss = (n - slope_of_hazard(n, p_small)) / p_small
    assert abs(slope_loss / c_torus - 1) < 0.02
    for p in (1e-4, 1e-2, 0.1):                 # two-sided bounds and rate
        value = exact_hazard(n, p)
        lower = paths * p ** n * (1 - overlap_ratio(n, p, SIDE) / 2)
        upper = -paths * math.log1p(-p ** n)
        assert lower < value < upper
        rate = (exact_hazard(n, 1.001 * p) - exact_hazard(n, 0.999 * p)) / (0.002 * p)
        leading_rate = n * paths * p ** (n - 1)
        assert rate < leading_rate / (1 - p)
        if p == p_small:
            assert abs(rate / leading_rate - 1) < 0.004
    c_wide = overlap_ratio(n, 1e-6, 41) / 2e-6
    assert abs(c_wide - first_correction(n)) < 1e-3

# one layer fewer raises the hazard by 1/(9 p) at low density
thin_gain = exact_hazard(3, p_small) / exact_hazard(4, p_small)
assert abs(thin_gain * 9 * p_small - 1) < 0.01


# ---------- enumeration of defect sets, with and without sideways links ----
def make_links(n, side, sideways):
    links = {}
    for k, x, y in product(range(n), range(side), range(side)):
        mask = 0
        for dk in ((-1, 0, 1) if sideways else (1,)):
            if 0 <= k + dk < n:
                for dx, dy in product((-1, 0, 1), repeat=2):
                    place = ((x + dx) % side) * side + (y + dy) % side
                    mask |= 1 << ((k + dk) * side * side + place)
        links[1 << (k * side * side + x * side + y)] = mask
    return links


def spans(occupied, links, first, last):
    reached = frontier = occupied & first
    while frontier:
        if frontier & last:
            return True
        grown = 0
        while frontier:
            bit = frontier & -frontier
            grown |= links[bit]
            frontier ^= bit
        frontier = grown & occupied & ~reached
        reached |= frontier
    return False


W = 5
AREA = W * W
layer_mask = (1 << AREA) - 1
singles = [1 << i for i in range(AREA)]
pairs = [a | b for a, b in combinations(singles, 2)]
enumerated = {}
for sideways in (False, True):
    links = make_links(3, W, sideways)
    last = layer_mask << (2 * AREA)
    minimal = AREA * sum(spans(1 | a << AREA | b << 2 * AREA, links, layer_mask, last)
                         for a in singles for b in singles)
    assert minimal == AREA * 81
    larger = 0
    for doubled in range(3):                    # layer holding two defects
        fixed = 2 if doubled == 0 else 0        # translation fixes one defect
        free = 3 - doubled - fixed
        for two in pairs:
            for one in singles:
                occupied = (two << doubled * AREA) | (1 << fixed * AREA) | (one << free * AREA)
                larger += spans(occupied, links, layer_mask, last)
    enumerated[sideways] = (minimal * (3 * AREA - 3) - AREA * larger) / minimal
assert abs(enumerated[False] - first_correction(3)) < 1e-10
assert abs(enumerated[True] - (8 + 4 / 81)) < 1e-10

# four layers: sets that conduct only because of a sideways link in layer two
down4, full4 = make_links(4, W, False), make_links(4, W, True)
last4 = layer_mask << (3 * AREA)
extra = 0
for two in pairs:
    for third in singles:
        base = 1 | two << AREA | third << 2 * AREA
        for fourth in singles:
            occupied = base | fourth << 3 * AREA
            if not spans(occupied, down4, layer_mask, last4):
                extra += spans(occupied, full4, layer_mask, last4)
assert abs(extra / 9 ** 3 - 136 / 81) < 1e-10

# ---------- Monte Carlo on a large area, about one path per sample ---------
rng = np.random.default_rng(12)
mc_n, mc_side, mc_p, batches, batch = 3, 110, 0.01, 60, 100
failures = 0
for _ in range(batches):
    defects = rng.random((batch, mc_n, mc_side, mc_side), dtype=np.float32) < mc_p
    reach = defects[:, 0]
    for layer in range(1, mc_n):
        for axis in (1, 2):
            reach = reach | np.roll(reach, 1, axis) | np.roll(reach, -1, axis)
        reach = reach & defects[:, layer]
    failures += int(reach.any(axis=(1, 2)).sum())
mc_fail = failures / (batches * batch)
mc_hazard = -math.log1p(-mc_fail)
mc_error = math.sqrt(mc_fail / (1 - mc_fail) / (batches * batch))
mc_mean = mc_side ** 2 * 9 ** (mc_n - 1) * mc_p ** mc_n
mc_theory = mc_mean * (1 - first_correction(mc_n) * mc_p)
# allowance: four standard errors plus the size of the next order in p
assert abs(mc_hazard - mc_theory) < 4 * mc_error + mc_mean * (first_correction(mc_n) * mc_p) ** 2

# ---- worked example: gate-oxide thickness and defect size, rest chosen freely
thickness_nm, cell_nm, edge_um = 4.0, 1.0, 100.0
n = round(thickness_nm / cell_nm)
side = round(edge_um * constants.micro / (cell_nm * constants.nano))
N = side ** 2
p_ref, t_ref, alpha = 1e-4, 1e4, 0.5
beta = n * alpha
per_cm3 = (constants.centi / (cell_nm * constants.nano)) ** 3
gain = 9 ** (n - 1)


def critical_p(factor, hazard=1.0):
    return (hazard / (N * factor)) ** (1 / n)


def time_at(p):
    return t_ref * (p / p_ref) ** (1 / alpha)


p_straight, p_bent = critical_p(1), critical_p(gain)
t_straight, t_bent = time_at(p_straight), time_at(p_bent)
rare = -math.log1p(-1e-4)
t_rare_straight, t_rare_bent = time_at(critical_p(1, rare)), time_at(critical_p(gain, rare))
assert abs(t_straight / t_bent / gain ** (1 / beta) - 1) < 1e-10
lower = 1 - overlap_ratio(n, p_bent, 41) / 2
upper = -N * gain * math.log1p(-p_bent ** n)

# neglected effects
line = np.ones(side)
for _ in range(n - 1):
    line = np.convolve(line, np.ones(3), mode="same")
edge_loss = 1 - (line.sum() / (3 ** (n - 1) * side)) ** 2
thin_fraction = 0.01
thin_factor = 1 - thin_fraction + thin_fraction / (9 * p_bent)
t_five = time_at(critical_p(5 ** (n - 1)))

# defects that form faster beside an existing defect of the same path
boost = 2.0
orders = list(permutations(range(n)))
cluster_factor = sum(
    boost ** sum(any(abs(c - e) == 1 for e in order[:i]) for i, c in enumerate(order))
    for order in orders) / len(orders)
generator = np.zeros((1 << n, 1 << n))
for state in range(1 << n):
    for c in range(n):
        if not state >> c & 1:
            beside = any(state >> e & 1 for e in (c - 1, c + 1) if 0 <= e < n)
            speed = boost if beside else 1.0
            generator[state, state | 1 << c] += speed
            generator[state, state] -= speed
dose = 0.003
chain_factor = expm(generator * dose)[0, -1] / dose ** n
assert abs(chain_factor / cluster_factor - 1) < 0.03

print(f"exact 4x4 lattice, n=4: hazard/(N p^4) at p=1e-4: {exact_hazard(4, 1e-4) / (CELLS * 1e-16):.2f}")
for p in (1e-3, 1e-2, 1e-1):
    ratio = exact_hazard(4, p) / (CELLS * 729 * p ** 4)
    print(f"  p={p:g}: hazard/leading law {ratio:.4f}, local slope {slope_of_hazard(4, p):.4f}")
print(f"c1 by enumeration, n=3, downward links only: {enumerated[False]:.5f}")
print(f"c1 by enumeration, n=3, with sideways links: {enumerated[True]:.5f}")
print(f"Monte Carlo: n={mc_n}, side={mc_side} cells, p={mc_p}, samples={batches * batch}")
print(f"  hazard found {mc_hazard:.3f} +- {mc_error:.3f} (one standard error)")
print(f"  leading law {mc_mean:.3f}, with first correction {mc_theory:.3f}")
print(f"  straight-column hazard {mc_side ** 2 * mc_p ** mc_n:.4f}")
print(f"EXAMPLE thickness {thickness_nm} nm, cell {cell_nm} nm, layers n={n}")
print(f"device edge {edge_um} um, cells per layer N={N:.3e}")
print(f"p={p_ref:g} at {t_ref:g} s, alpha={alpha}, Weibull slope beta={beta}")
print(f"defect density at {t_ref:g} s: {p_ref * per_cm3:.3e} cm^-3")
print(f"path factor 9^(n-1): {gain}")
print(f"hazard at {t_ref:g} s, straight: {N * p_ref ** n:.3e}")
print(f"hazard at {t_ref:g} s, tortuous: {N * gain * p_ref ** n:.3e}")
print(f"critical p (hazard 1), straight: {p_straight:.4e}")
print(f"critical p (hazard 1), tortuous: {p_bent:.4e}")
print(f"critical density, straight: {p_straight * per_cm3:.3e} cm^-3")
print(f"critical density, tortuous: {p_bent * per_cm3:.3e} cm^-3")
print(f"critical density ratio: {p_straight / p_bent:.3f}")
print(f"time to 63.2 %, straight: {t_straight:.4e} s = {t_straight / constants.hour:.1f} h")
print(f"time to 63.2 %, tortuous: {t_bent:.4e} s = {t_bent / constants.hour:.1f} h")
print(f"time ratio straight/tortuous: {t_straight / t_bent:.2f}")
print(f"time to 0.01 %, straight: {t_rare_straight:.4e} s")
print(f"time to 0.01 %, tortuous: {t_rare_bent:.4e} s")
print(f"bounds on hazard at tortuous critical p: {lower:.5f} to {upper:.5f}")
print("NEGLECTED EFFECTS at the tortuous critical p")
print(f"c1 for n=4: {first_correction(n):.4f}; hazard lowered by {100 * first_correction(n) * p_bent:.3f} %")
print(f"sideways links raise hazard by {100 * 136 / 81 * (n - 2) * p_bent:.3f} %")
print(f"open device edges lower hazard by {100 * edge_loss:.5f} %")
print(f"no corner links (5 successors): path factor {5 ** (n - 1)}, time to 63.2 % {t_five:.3e} s")
print(f"one layer fewer: local hazard times {1 / (9 * p_bent):.1f}")
print(f"{100 * thin_fraction:.0f} % of area one layer thinner, same p there: total hazard times {thin_factor:.2f}")
print(f"generation x{boost:.0f} beside a defect: hazard times {cluster_factor:.3f}")
print(f"  master equation, completion probability/dose^n at dose {dose}: {chain_factor:.3f}")
print("all tests passed")
```

It prints:

```
exact 4x4 lattice, n=4: hazard/(N p^4) at p=1e-4: 728.09
  p=0.001: hazard/leading law 0.9876, local slope 3.9875
  p=0.01: hazard/leading law 0.8808, local slope 3.8706
  p=0.1: hazard/leading law 0.2687, local slope 2.7792
c1 by enumeration, n=3, downward links only: 9.72840
c1 by enumeration, n=3, with sideways links: 8.04938
Monte Carlo: n=3, side=110 cells, p=0.01, samples=6000
  hazard found 0.903 +- 0.016 (one standard error)
  leading law 0.980, with first correction 0.885
  straight-column hazard 0.0121
EXAMPLE thickness 4.0 nm, cell 1.0 nm, layers n=4
device edge 100.0 um, cells per layer N=1.000e+10
p=0.0001 at 10000 s, alpha=0.5, Weibull slope beta=2.0
defect density at 10000 s: 1.000e+17 cm^-3
path factor 9^(n-1): 729
hazard at 10000 s, straight: 1.000e-06
hazard at 10000 s, tortuous: 7.290e-04
critical p (hazard 1), straight: 3.1623e-03
critical p (hazard 1), tortuous: 6.0858e-04
critical density, straight: 3.162e+18 cm^-3
critical density, tortuous: 6.086e+17 cm^-3
critical density ratio: 5.196
time to 63.2 %, straight: 1.0000e+07 s = 2777.8 h
time to 63.2 %, tortuous: 3.7037e+05 s = 102.9 h
time ratio straight/tortuous: 27.00
time to 0.01 %, straight: 1.0000e+05 s
time to 0.01 %, tortuous: 3.7038e+03 s
bounds on hazard at tortuous critical p: 0.99298 to 1.00000
NEGLECTED EFFECTS at the tortuous critical p
c1 for n=4: 11.4568; hazard lowered by 0.697 %
sideways links raise hazard by 0.204 %
open device edges lower hazard by 0.00296 %
no corner links (5 successors): path factor 125, time to 63.2 % 8.944e+05 s
one layer fewer: local hazard times 182.6
1 % of area one layer thinner, same p there: total hazard times 2.82
generation x2 beside a defect: hazard times 5.333
  master equation, completion probability/dose^n at dose 0.003: 5.288
all tests passed
```
